# Fourth-power thermal gap shift from acoustic phonons in nonpolar semiconductors: a numerical check

```python
"""
Result under test: in an elastically isotropic semiconductor that is not
piezoelectric, with band edges coupled to dilation only, the recoil part of the
acoustic-phonon shift of a free band edge tends to  pi^2 D^2 (kT)^4 / (60 rho hbar^3 m s^7)  as T -> 0,
because the energy change per phonon in a mode is linear in its frequency.
The law needs kT << 2 m s^2; above that the shift turns to -T^2.
D: deformation potential, rho: density, m: band mass, s: sound speed,
q0 = 2 m s/hbar, k T0 = 2 m s^2, x = q/q0, t = T/T0, n: Bose occupation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, kB, eV, me = const.hbar, const.k, const.e, const.m_e
pi = np.pi

# ---- 1. One-dimensional crystal of rigid Gaussian ions (hbar = m = a = 1) ----
ION_STRENGTH, ION_WIDTH = 5.0, 0.15
index = np.arange(-12, 13)


def ion_transform(K):
    return -ION_STRENGTH * np.exp(-0.5 * (K * ION_WIDTH) ** 2)


def bloch_states(q, a=1.0):
    """Bands at wavevector pi/a + q for lattice constant a."""
    G = 2 * pi * index / a
    H = np.diag(0.5 * (pi / a + q + G) ** 2)
    H = H + ion_transform(G[:, None] - G[None, :]) / a
    return np.linalg.eigh(H)


def static_response(q, band):
    """Return intraband element/(i q), intraband term, remaining terms."""
    G = 2 * pi * index
    dG = G[:, None] - G[None, :]
    E0, C0 = bloch_states(0.0)
    edge = C0[:, band]
    rest = edge @ (-(dG ** 2) * ion_transform(dG)) @ edge
    intra, slope = 0.0, 0.0
    for qq in (q, -q):
        E, C = bloch_states(qq)
        K = qq + dG
        element = C.T @ (-K * ion_transform(K)) @ edge
        for j in range(len(E)):
            if j != band:
                rest += element[j] ** 2 / (E0[band] - E[j])
        if q != 0:
            intra += element[band] ** 2 / (E0[band] - E[band])
            sign = np.sign(C[:, band] @ edge)
            slope += 0.5 * sign * element[band] / qq
    return slope, intra, rest


print("One-dimensional rigid-ion crystal, units hbar = m = a = 1")
for band, name in ((0, "valence"), (1, "conduction")):
    h = 1e-4
    D_strain = (bloch_states(0, 1 + h)[0][band]
                - bloch_states(0, 1 - h)[0][band]) / (2 * h)
    D_phonon, intra1, rest1 = static_response(0.01, band)
    _, intra2, rest2 = static_response(0.02, band)
    rest0 = static_response(0.0, band)[2]
    p_rest = np.log2(rest2 / rest1)
    p_intra = np.log2(intra2 / intra1)
    assert abs(D_phonon / D_strain - 1) < 2e-3
    assert abs(rest0) < 1e-8
    assert abs(p_rest - 2) < 0.03
    assert abs(p_intra) < 0.03
    print(f" {name}: D from strain {D_strain:.4f}, from phonon {D_phonon:.4f}")
    print(f"  rigid-shift sum {abs(rest0):.1e}; powers of q: "
          f"remainder {p_rest:.3f}, static intraband {p_intra:.3f}")

# ---- 2. Electron plus one quantized mode, by diagonalization ----
# Energies in units of k T0: phonon x, band energy +-x^2, |g|^2 = lam^2 x.


def energy_with_phonons(n, x, lam, band_sign):
    m = np.arange(-3, 4)
    H = np.diag(m * x + band_sign * (m * x) ** 2)
    off = lam * np.sqrt(x) * np.sqrt(n + m[1:])
    H = H + np.diag(off, 1) + np.diag(off, -1)
    E, C = np.linalg.eigh(H)
    return E[np.argmax(np.abs(C[3]))]


lam = 1e-4
coupling = {}
for band_sign in (1, -1):
    for x in (0.05, 0.1, 0.2, 3.0):
        per_phonon = (energy_with_phonons(4, x, lam, band_sign)
                      - energy_with_phonons(3, x, lam, band_sign))
        formula = band_sign * 2 * lam ** 2 * x / (1 - x ** 2)
        assert abs(per_phonon / formula - 1) < 1e-3
        coupling[band_sign, x] = per_phonon / (2 * lam ** 2)
power = np.log2(coupling[1, 0.1] / coupling[1, 0.05])
assert abs(power - 1) < 0.03
print("Energy per phonon, units D^2/(rho V s^2), conduction edge:")
print("  " + ", ".join(f"x={x}: {coupling[1, x]:.5f}"
                       for x in (0.05, 0.1, 0.2, 3.0)))
print(f"  power of frequency between x=0.05 and 0.1: {power:.3f}")
# A bound level without recoil: phonon spacing must stay unshifted.
number = np.arange(60)
off = 0.3 * np.sqrt(number[1:])
levels = np.linalg.eigvalsh(np.diag(number * 1.0)
                            + np.diag(off, 1) + np.diag(off, -1))
no_recoil = abs(levels[4] - levels[3] - 1.0)
assert no_recoil < 1e-10
print(f"  shift per phonon without recoil: {no_recoil:.1e} phonon energies")

# ---- 3. Thermal integral and its limits ----


def thermal_integral(t, p=3):
    """Principal value of the integral of x^p n(x/t)/(1-x^2)."""
    def plain(x):
        return x ** p / (1 - x * x) / np.expm1(x / t)

    def regular(x):
        return -x ** p / (1 + x) / np.expm1(x / t)
    cut = min(0.5, 10 * t)
    opts = dict(epsabs=1e-14, epsrel=1e-9, limit=200)
    total = quad(plain, 0, cut, **opts)[0]
    if cut < 0.5:
        total += quad(plain, cut, 0.5, **opts)[0]
    total += quad(regular, 0.5, 1.5, weight="cauchy", wvar=1.0,
                  epsabs=1e-13, epsrel=1e-9, limit=200)[0]
    total += quad(plain, 1.5, 1.5 + 10 * t, **opts)[0]
    total += quad(plain, 1.5 + 10 * t, 1.5 + 60 * t, **opts)[0]
    return total


def quartic_ratio(t):
    return thermal_integral(t) / (pi ** 4 * t ** 4 / 15)


cold = quartic_ratio(0.01)
warm = thermal_integral(50.0) / (-pi ** 2 * 50.0 ** 2 / 6)
piezo = thermal_integral(0.01, p=1) / (pi ** 2 * 0.01 ** 2 / 6)
assert abs(cold - 1) < 5e-3
assert abs(warm - 1) < 1e-2
assert abs(piezo - 1) < 5e-3
t_ten = brentq(lambda t: quartic_ratio(t) - 1.1, 0.01, 0.15)
t_zero = brentq(thermal_integral, 0.05, 2.0)
print(f"Integral/limit: T^4 at t=0.01 {cold:.4f}, T^2 at t=50 {warm:.4f}, "
      f"piezo T^2 {piezo:.4f}")
print(f"  T^4 law 10% off at t={t_ten:.4f}; sign change at t={t_zero:.4f}")

# Complex self-energy with a small imaginary energy: real part and width.
t, eta = 0.5, 1e-3
x = np.arange(1, 300001) * 1e-4
kernel = 1 / (x - x ** 2 + 1j * eta) + 1 / (-x - x ** 2 + 1j * eta)
self_energy = 0.5 * np.sum(x ** 3 / np.expm1(x / t) * kernel) * 1e-4
assert abs(self_energy.real - thermal_integral(t)) < 5e-3
assert abs(-2 * self_energy.imag - pi / np.expm1(1 / t)) < 5e-3
print(f"  t=0.5: real part {self_energy.real:.4f} vs "
      f"{thermal_integral(t):.4f}; width {-2 * self_energy.imag:.4f} vs "
      f"{pi / np.expm1(1 / t):.4f}")

# ---- 4. Silicon-like example, rough typical parameters ----
rho, sL, sT = 2330.0, 9000.0, 5400.0
m_long, m_trans, m_hole, m_light = 0.92 * me, 0.19 * me, 0.50 * me, 0.16 * me
m_el = 3 / (2 / m_trans + 1 / m_long)
Dc, Dv = 6.5 * eV, 5.0 * eV
a_gap = Dc - Dv
F_gap = -30.0 * eV
bulk, grueneisen = 98e9, 0.25
neV = 1e-9 * eV


def quartic_shift(D, m, T):
    return (pi ** 2 * D ** 2 * (kB * T) ** 4
            / (60 * rho * hbar ** 3 * m * sL ** 7))


def scale(D, m):
    return D ** 2 * (2 * m * sL / hbar) ** 3 / (2 * pi ** 2 * rho * sL ** 2)


def T_cross(m):
    return 2 * m * sL ** 2 / kB


def edge_shift(D, m, T):
    return scale(D, m) * thermal_integral(T / T_cross(m))


def pair_shift(T):
    return edge_shift(Dc, m_el, T) + edge_shift(Dv, m_hole, T)


def strain_shift(T):
    return F_gap * pi ** 2 * (kB * T) ** 4 / (60 * rho * hbar ** 3 * sL ** 5)


def expansion_shift(T):
    U = pi ** 2 * (kB * T) ** 4 / (30 * hbar ** 3) * (sL ** -3 + 2 * sT ** -3)
    return a_gap * grueneisen * U / bulk


# Explicit sum over a grid of modes, ellipsoidal valley, original denominators.
T_test = 0.02
q_max, N = 30 * kB * T_test / (hbar * sL), 70
dq = q_max / N
axis = (np.arange(N) + 0.5) * dq
qx, qy, qz = np.meshgrid(axis, axis, axis, indexing="ij")
q = np.sqrt(qx ** 2 + qy ** 2 + qz ** 2)
omega = hbar * sL * q
band = hbar ** 2 / 2 * ((qx ** 2 + qy ** 2) / m_trans + qz ** 2 / m_long)
occupation = 1 / np.expm1(omega / (kB * T_test))
amplitude = hbar * q / (2 * rho * sL)
weight = 8 * (dq / (2 * pi)) ** 3
fan = 1 / (omega - band) - 1 / (omega + band)
grid_free = weight * np.sum(Dc ** 2 * amplitude * occupation * fan)
grid_strain = weight * np.sum(F_gap * amplitude * occupation)
ratio_free = grid_free / quartic_shift(Dc, m_el, T_test)
ratio_strain = grid_strain / strain_shift(T_test)
assert abs(ratio_free - 1) < 1e-2
assert abs(ratio_strain - 1) < 1e-2

# Expansion from the minimum of elastic plus phonon free energy.


def phonon_free_energy(dilation, T):
    total = 0.0
    for s, copies in ((sL, 1), (sT, 2)):
        stretch = 1 - grueneisen * dilation
        integral = quad(lambda z: z * z * np.log(-np.expm1(-z * stretch)),
                        0, 60, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
        total += copies * kB * T * (kB * T / (hbar * s)) ** 3 \
            * integral / (2 * pi ** 2)
    return total


step = 1e-2
pressure = -(phonon_free_energy(step, 1.0)
             - phonon_free_energy(-step, 1.0)) / (2 * step)
ratio_expand = a_gap * pressure / bulk / expansion_shift(1.0)
assert abs(ratio_expand - 1) < 1e-3

print("Silicon-like example (rough inputs)")
print(f" density {rho:.0f} kg/m3; sound speeds {sL:.0f}, {sT:.0f} m/s")
print(f" valley masses {m_long / me:.2f}, {m_trans / me:.2f} me; "
      f"inverse-average {m_el / me:.3f} me; hole {m_hole / me:.2f} me")
print(f" Dc {Dc / eV:.1f}, Dv {Dv / eV:.1f}, a_gap {a_gap / eV:.1f}, "
      f"F_gap {F_gap / eV:.0f} eV")
print(f" bulk modulus {bulk / 1e9:.0f} GPa; Grueneisen {grueneisen:.2f}")
print(f" mode sum/formula at {T_test} K: free {ratio_free:.4f}, "
      f"strain {ratio_strain:.4f}; expansion at 1 K {ratio_expand:.5f}")
print(f" T0: electron {T_cross(m_el):.3f} K, hole {T_cross(m_hole):.3f} K")
print(f" with inverse-average mass: electron T^4 law 10% off at {t_ten * T_cross(m_el):.3f} K, "
      f"sign change at {t_zero * T_cross(m_el):.3f} K")
A_el = quartic_shift(Dc, m_el, 1.0) / neV
A_hole = quartic_shift(Dv, m_hole, 1.0) / neV
print(f" T^4 coefficients: electron {A_el:.3f}, hole {A_hole:.3f}, "
      f"sum {A_el + A_hole:.3f} neV/K^4")
print(f" strain {strain_shift(1.0) / neV:.3e}, "
      f"expansion {expansion_shift(1.0) / neV:.3e} neV/K^4")
print(" T (K) | free-pair gap shift, inverse-average electron mass (neV) | T^4 formula (neV) | exponent")
for T in (0.05, 0.1, 0.2, 0.5, 1.0, 4.0, 10.0):
    shift = pair_shift(T)
    d = 0.01
    exponent = (pair_shift(T * (1 + d)) - pair_shift(T * (1 - d))) \
        / (2 * d * shift)
    print(f"  {T:5.2f} | {shift / neV: .4e} | "
          f"{(A_el + A_hole) * T ** 4:.4e} | {exponent:.3f}")
# One-phonon width for a single isotropic mass. Averaging over the ellipsoidal
# valley gives about 5e-8 neV at 0.1 K and 21 neV at 1 K.
width = pi * scale(Dc, m_el)
print(f" one-phonon electron width for an isotropic inverse-average mass: 0.1 K "
      f"{width / np.expm1(T_cross(m_el) / 0.1) / neV:.2e}, 1 K "
      f"{width / np.expm1(T_cross(m_el) / 1.0) / neV:.2e} neV")

# ---- 5. Size of some effects the model leaves out ----
# The largest omission is not computed here: first-order shear coupling to
# transverse waves. With a 9 eV shear potential and isotropic sound speeds it
# gives about 108 neV/K^4 for the electron, against 13 from dilation alone.
print("Some neglected effects (first-order shear coupling, the largest, not computed)")
print(f" transverse/longitudinal strain term, equal F: "
      f"{2 * (sL / sT) ** 5:.1f}")
print(f" electron coefficient if dilation potential Dc = 9 eV: x {(9 * eV / Dc) ** 2:.2f}; "
      f"hole coefficient if all light: x {m_hole / m_light:.2f}")
m_pair = m_el + m_hole
exciton = quartic_shift(a_gap, m_pair, 1.0) / neV
reduced = m_el * m_hole / m_pair
bohr = const.physical_constants["Bohr radius"][0]
radius = 11.7 * bohr * me / reduced
print(f" exciton moving as one particle, inverse-average electron mass: {exciton:.4f} neV/K^4; "
      f"radius {radius * 1e9:.2f} nm (permittivity 11.7)")
q_typical = 4 * kB / (hbar * sL)
print(f" phonon wavelength at energy 4kT: 0.1 K "
      f"{2 * pi / (0.1 * q_typical) * 1e9:.0f} nm, "
      f"1 K {2 * pi / q_typical * 1e9:.0f} nm")
q_zone = 2 * pi / 0.543e-9
print(f" (q/q_zone)^2 at energy 4kT, 10 K: {(10 * q_typical / q_zone)**2:.1e}")
x_zone = q_zone * hbar / (2 * m_el * sL)
cloud = scale(Dc, m_el) / (2 * kB * T_cross(m_el)) \
    * (np.log(1 + x_zone) + 1 / (1 + x_zone) - 1)
assert cloud < 0.05
print(f" zero-point phonon admixture of electron state, inverse-average mass: {cloud:.2e}")
print("success")
```

Running it gives:

```
One-dimensional rigid-ion crystal, units hbar = m = a = 1
 valence: D from strain -5.6493, from phonon -5.6490
  rigid-shift sum 1.8e-11; powers of q: remainder 2.000, static intraband -0.000
 conduction: D from strain -5.2745, from phonon -5.2742
  rigid-shift sum 1.5e-11; powers of q: remainder 2.000, static intraband -0.000
Energy per phonon, units D^2/(rho V s^2), conduction edge:
  x=0.05: 0.05013, x=0.1: 0.10101, x=0.2: 0.20833, x=3.0: -0.37500
  power of frequency between x=0.05 and 0.1: 1.011
  shift per phonon without recoil: 1.3e-15 phonon energies
Integral/limit: T^4 at t=0.01 1.0019, T^2 at t=50 0.9994, piezo T^2 1.0004
  T^4 law 10% off at t=0.0647; sign change at t=0.3822
  t=0.5: real part -0.0717 vs -0.0714; width 0.4918 vs 0.4917
Silicon-like example (rough inputs)
 density 2330 kg/m3; sound speeds 9000, 5400 m/s
 valley masses 0.92, 0.19 me; inverse-average 0.258 me; hole 0.50 me
 Dc 6.5, Dv 5.0, a_gap 1.5, F_gap -30 eV
 bulk modulus 98 GPa; Grueneisen 0.25
 mode sum/formula at 0.02 K: free 1.0013, strain 1.0000; expansion at 1 K 1.00002
 T0: electron 2.761 K, hole 5.344 K
 with inverse-average mass: electron T^4 law 10% off at 0.179 K, sign change at 1.055 K
 T^4 coefficients: electron 13.155, hole 4.022, sum 17.176 neV/K^4
 strain -1.111e-03, expansion 5.489e-04 neV/K^4
 T (K) | free-pair gap shift, inverse-average electron mass (neV) | T^4 formula (neV) | exponent
   0.05 |  1.0791e-04 | 1.0735e-04 | 4.011
   0.10 |  1.7547e-03 | 1.7176e-03 | 4.045
   0.20 |  3.0497e-02 | 2.7482e-02 | 4.262
   0.50 |  1.3230e+00 | 1.0735e+00 | 3.293
   1.00 |  5.5097e+00 | 1.7176e+01 | 0.173
   4.00 | -5.1663e+02 | 4.3971e+03 | 2.825
  10.00 | -4.8208e+03 | 1.7176e+05 | 2.197
 one-phonon electron width for an isotropic inverse-average mass: 0.1 K 3.77e-10, 1 K 2.50e+01 neV
Some neglected effects (first-order shear coupling, the largest, not computed)
 transverse/longitudinal strain term, equal F: 25.7
 electron coefficient if dilation potential Dc = 9 eV: x 1.92; hole coefficient if all light: x 3.12
 exciton moving as one particle, inverse-average electron mass: 0.2386 neV/K^4; radius 3.64 nm (permittivity 11.7)
 phonon wavelength at energy 4kT: 0.1 K 1080 nm, 1 K 108 nm
 (q/q_zone)^2 at energy 4kT, 10 K: 2.5e-03
 zero-point phonon admixture of electron state, inverse-average mass: 1.16e-03
success
```
